\section*{Source–drain exchange in a thin-film transistor with localized stress charge}

\section{Result}

Stress charge near one end of an n-channel thin-film transistor shifts the threshold there by $\Delta$. In the gradual-channel model, at fixed gate--source voltage:
\begin{enumerate}
\item the conductance at vanishing drain bias is the same when source and drain are exchanged, for any distribution of the charge;
\item for a shift that is constant over a section at one end, the two saturation currents differ, and the larger one flows when the source is at the end with the higher threshold.
\end{enumerate}
Electrons trapped evenly over a section at the drain end ($\Delta>0$) therefore lower the forward saturation current more than the reverse one. One might expect the opposite, with the pinched region hiding damage at the drain. The gradual model gives that region no length, so its answer is for stressed sections much longer than the pinched region. For damage short enough to lie well inside that region the expectation is right and the order can reverse, as the last section shows.

\section{Model and conventions}

The source is the grounded contact, at $x=0$; the drain is at $x=L$ and has voltage $V_D\ge 0$. ``Forward'' means that the stressed end is the drain, ``reverse'' that it is the source. With gate voltage $V_G$ and local threshold $V_T(x)$, define the local overdrive
\begin{equation}
h(x)=V_G-V_T(x)>0 .
\end{equation}
Let $V(x)$ be the electron quasi-Fermi potential, with $V(0)=0$ and $V(L)=V_D$. Above threshold the mobile charge per area has magnitude $C(h-V)$, where $C$ is the gate capacitance per area. Drift and diffusion together give a current proportional to $dV/dx$. With width $W$, constant mobility $\mu$, and $I$ counted positive into the drain,
\begin{equation}
J\equiv\frac{I}{W\mu C}=\,[h(x)-V]\,\frac{dV}{dx}. \label{eq:gca}
\end{equation}
$J$ has the unit V$^2$/$\mu$m and is the same at every $x$.

At a jump of $h$ the carrier density jumps but $V$ does not, since a jump of $V$ would mean an infinite current. The electrostatic potential changes there by an amount of the order of $(k_BT/e)$ times the logarithm of the density ratio. For densities per area in the ratio $10:8$ at 300~K this product is $0.026\times0.22\approx0.006$~V. At the oxide the change can be several times larger, because a denser carrier layer is also thinner. It is still small beside an overdrive of several volts and is neglected.

Contacts are ideal and the trapped charge stays fixed during the measurement. Exchanging source and drain, with $V_G$ measured from the new source, replaces $h(x)$ by $h(L-x)$.

\section{Simple case: a uniform channel}

For $h=a$, integrating \eqref{eq:gca} from source to drain gives
\begin{equation}
JL=\int_0^{V_D}(a-V)\,dV=aV_D-\tfrac12V_D^2 . \label{eq:uniform}
\end{equation}
At small $V_D$, $J=aV_D/L$. The right side is largest at $V_D=a$, where $h-V$ at the drain vanishes, so
\begin{equation}
J_0=\frac{a^2}{2L}. \label{eq:j0}
\end{equation}
Integrating only to $x$ at this current gives $aV-V^2/2=a^2x/(2L)$, or $(a-V)^2=a^2(1-x/L)$. Hence
\begin{equation}
V_0(x)=a\left(1-\sqrt{1-x/L}\right),\qquad
\frac{dV_0}{dx}=\frac{a}{2L\sqrt{1-x/L}} . \label{eq:v0}
\end{equation}
Half of the voltage drops over the last quarter of the channel, where fewer carriers are left. At small bias with uniform $h$ it drops evenly. A weak local shift then counts the same at either end, whereas at saturation it counts more at the drain.

\section{Any profile at small drain bias}

Divide \eqref{eq:gca} by $h$ and rearrange:
\begin{equation}
\frac{dV}{dx}=\frac{J}{h}+\frac{V}{h}\frac{dV}{dx}. \label{eq:split}
\end{equation}
The last term is of second order in $V_D$. To first order, integration over the channel gives
\begin{equation}
J=\frac{V_D}{R},\qquad R=\int_0^L\frac{dx}{h(x)} . \label{eq:R}
\end{equation}
The substitution $x\to L-x$ leaves $R$ unchanged, which proves the first result. The channel is a chain of resistors, and their order does not affect the sum.

This part needs less than the gradual model. In any one-dimensional channel at vanishing bias, $J=n(x)\,dV/dx$ with $n$ the equilibrium density (in units of $C/e$), so $J=V_D/\int dx/n$. A mobility that depends on local density adds a local factor to the integrand and keeps the symmetry.

For the next order, the first-order potential is $V=V_Dr(x)$ with
\begin{equation}
r(x)=\frac1R\int_0^x\frac{dx'}{h(x')},\qquad \frac{dr}{dx}=\frac{1}{hR}.
\end{equation}
Put this into the last term of \eqref{eq:split} and integrate:
\begin{equation}
JR=V_D-\frac{V_D^2}{R}\int_0^L\frac{r}{h^2}\,dx+O(V_D^3).
\end{equation}
After exchange, the function $r$ becomes $1-r(L-x)$, so the integral becomes $\int(1-r)/h^2\,dx$. Subtracting,
\begin{equation}
J_F-J_R=-\frac{V_D^2}{R^2}\int_0^L\frac{2r-1}{h^2}\,dx+O(V_D^3). \label{eq:asym}
\end{equation}

\emph{Limits.} For uniform $h=a$, $r=x/L$ and the difference vanishes. Now let the drain section have overdrive $q$ and the rest $p>q$, and let $r_1$ be the value of $r$ at the junction. With $dx=hR\,dr$,
\begin{equation}
\int_0^L\frac{2r-1}{h^2}dx
=R\left[\frac{r_1^2-r_1}{p}+\frac{r_1-r_1^2}{q}\right]
=R\,r_1(1-r_1)\left(\frac1q-\frac1p\right)>0 .
\end{equation}
Thus $J_F<J_R$ already at small bias.

As a test with a smooth profile, take $h=10-2e^{-(L-x)/\lambda}$ in volts, $L=10$~$\mu$m, $\lambda=2$~$\mu$m and $V_D=0.1$~V. Direct solution of \eqref{eq:gca} gives $J_F-J_R=-2.88\times10^{-5}$~V$^2$/$\mu$m; formula \eqref{eq:asym} gives $-2.86\times10^{-5}$. Since $J$ itself is near $0.1$~V$^2$/$\mu$m, the asymmetry is a few parts in $10^4$.

\section{A weak shift at saturation}

For a non-uniform channel, saturation needs a definition. Write \eqref{eq:gca} as
\begin{equation}
\frac{dx}{dV}=\frac{h(x)-V}{J}. \label{eq:inv}
\end{equation}
Start at $x=0$, $V=0$ and increase $V$. The channel supports $J$ if $x$ reaches $L$ before $h-V$ reaches zero. The saturation current is the largest supported $J$, and it is held constant at higher drain bias.

Let $h=a-\theta(x)$ with a smooth $\theta\ll a$. Integrating \eqref{eq:gca},
\begin{equation}
JL=aV_D-\tfrac12V_D^2-\int_0^L\theta\,\frac{dV}{dx}\,dx .
\end{equation}
At saturation $V_D=a-\theta(L)$, for which $aV_D-V_D^2/2=a^2/2-\theta(L)^2/2$. The change of $V_D$ thus enters in second order only. In the integral, $dV/dx$ may be replaced by \eqref{eq:v0} to first order. Dividing the change by $J_0L=a^2/2$,
\begin{equation}
\frac{\delta J}{J_0}=-\frac{1}{aL}\int_0^L\frac{\theta(x)}{\sqrt{1-x/L}}\,dx . \label{eq:weight}
\end{equation}
The weight is 1 at the source and diverges, integrably, at the drain. The shift acts in proportion to the voltage that drops across it.

For a tail of $0.02$~V at the stressed end, decaying over 2~$\mu$m, with $a=10$~V and $L=10$~$\mu$m, \eqref{eq:weight} gives $-1.583\times10^{-3}$ forward and $-4.63\times10^{-4}$ reverse. Direct integration of \eqref{eq:inv} gives $-1.584\times10^{-3}$ and $-4.63\times10^{-4}$.

For a constant shift $\Delta$ over a length $\lambda$, the integrals are elementary. The forward result also requires $|\Delta|\ll a\sqrt{\lambda/L}$, so that the neglected term $\theta(L)^2/2$ stays small beside the first-order one:
\begin{equation}
\left.\frac{\delta J}{J_0}\right|_F=-\frac{2\Delta}{a}\sqrt{\frac{\lambda}{L}},\qquad
\left.\frac{\delta J}{J_0}\right|_R=-\frac{2\Delta}{a}\left(1-\sqrt{1-\frac{\lambda}{L}}\right). \label{eq:block}
\end{equation}

\section{Two sections, shift of any size}

Let the source section have overdrive $h_a$ and length $l_a$, the drain section $h_b$ and $l_b$, with $l_a+l_b=L$. Define $D=h_a-h_b$ and $s=\sqrt{2J}$, and let $V_1$ be the potential at the junction. Integration of \eqref{eq:gca} over each section gives
\begin{align}
h_a^2-(h_a-V_1)^2&=s^2l_a, \label{eq:sec1}\\
(h_b-V_1)^2-(h_b-V_D)^2&=s^2l_b . \label{eq:sec2}
\end{align}
By \eqref{eq:sec1}, $V_1$ rises with $s$. The second section can carry the current if $V_1\le h_b$ and $(h_b-V_1)^2\ge s^2l_b$. As $s$ grows, the left side falls and the right side rises, so there is one limiting value, reached with $V_D=h_b$:
\begin{equation}
h_b-V_1=s\sqrt{l_b},\qquad h_a-V_1=D+s\sqrt{l_b}. \label{eq:junction}
\end{equation}
Inserting the second relation in \eqref{eq:sec1},
\begin{equation}
h_a^2-D^2-2D\sqrt{l_b}\,s-s^2l_b=s^2l_a
\;\Rightarrow\;
Ls^2+2D\sqrt{l_b}\,s=h_a^2-D^2 . \label{eq:quad}
\end{equation}
The solution is
\begin{equation}
s=\frac{-D\sqrt{l_b}+\sqrt{D^2l_b+L(h_a^2-D^2)}}{L}. \label{eq:s}
\end{equation}
For $D\ge0$ this is the positive root. For $D<0$ a second positive root may exist, but it lies below $|D|\sqrt{l_b}/L$. It violates $h_a-V_1\ge0$, which by \eqref{eq:junction} requires $s\ge|D|/\sqrt{l_b}$.

There is one exception. If $D<0$, the source section may itself run out of carriers first, at $V_1=h_a$ and $s^2=h_a^2/l_a$. The drain section then still has $h_b-V_1=h_b-h_a=|D|$ at the junction and can carry this current if $D^2\ge s^2l_b$. Hence
\begin{equation}
J=\frac{h_a^2}{2l_a}\quad\text{if } D<0 \text{ and } D^2l_a\ge h_a^2l_b . \label{eq:except}
\end{equation}

\emph{Limit of a weak shift.} Put $h_a=a$ and $s=a/\sqrt L+\delta s$ in \eqref{eq:quad}. To first order $2L\,\delta s=-2D\sqrt{l_b}$, so $\delta J/J_0=2\,\delta s\sqrt L/a=-(2D/a)\sqrt{l_b/L}$, the forward result in \eqref{eq:block}.

\emph{Limit of a short section.} With a short section at the source and $D<0$, letting $l_a\to0$ and $l_b\to L$ turns \eqref{eq:quad} into $(s\sqrt L+D)^2=h_a^2$. Thus $s\sqrt L=h_a-D=h_b$: the short section has no effect. At the drain with $D>0$, $l_b\to0$ gives $s^2L=h_a^2-D^2$, so the current stays reduced however short the section is. The model forbids the junction potential from exceeding $h_b$. A real drain field would penetrate such a short barrier, so this limit marks a failure of the model.

\section{Which saturation current is larger}

Call the section with the higher threshold raised. It has length $m$ and overdrive $q$; the other has overdrive $p=q+d$, $d>0$. Let $s_D$ and $s_S$ be the values of $s$ with the raised section at drain and source. By \eqref{eq:quad}, $s_D$ is the positive zero of
\begin{equation}
f(s)=Ls^2+2d\sqrt m\,s-p^2+d^2 ,
\end{equation}
which increases for $s>0$. Outside the exception, $s_S$ satisfies \eqref{eq:quad} with $h_a=q$, $D=-d$, $l_b=L-m$:
\begin{equation}
Ls_S^2=q^2-d^2+2d\sqrt{L-m}\,s_S .
\end{equation}
Insert this in $f$ and use $q^2-p^2=-2pd+d^2$:
\begin{equation}
f(s_S)=2d\left[s_S\sqrt{L-m}+s_S\sqrt m-p\right]+d^2 .
\end{equation}
With the raised section at the source, \eqref{eq:junction} gives $s_S\sqrt{L-m}=p-V_1$. Equation \eqref{eq:sec1} gives $s_S^2m=V_1(2q-V_1)\ge V_1^2$, because $V_1\le q$. The bracket is therefore at least $(p-V_1)+V_1-p=0$, so $f(s_S)\ge d^2>0$ and
\begin{equation}
s_S>s_D .
\end{equation}
In the exception $s_S^2=q^2/m$. With the raised section at the drain, $s_D^2m=(q-V_1)^2<q^2$, since $V_1>0$. The order is the same.

For $\Delta>0$ the stressed section is the raised one, and the reverse current is larger. For $\Delta<0$ the unstressed section is the raised one, and the forward current is larger.

\section{Numbers for an oxide transistor}

The parameters are rough values typical of an amorphous indium--gallium--zinc-oxide transistor on 100~nm of SiO$_2$: $L=10$~$\mu$m, $W=20$~$\mu$m, $\mu=10$~cm$^2$/Vs, $V_G=11$~V and fresh threshold 1~V, so $a=10$~V. The capacitance is 34.5~nF/cm$^2$, and $W\mu C=6.906$~$\mu$A\,$\mu$m/V$^2$. The stressed length $\lambda=2$~$\mu$m and the shifts $\Delta=\pm2$~V are assumed. A 2~V shift corresponds to 0.069~$\mu$C/cm$^2$ at the oxide interface, negative for $\Delta>0$. The fresh device has conductance $6.91$~$\mu$S and saturation current $34.5$~$\mu$A.

\emph{Trapped electrons, $\Delta=+2$~V.} The resistance integral is $R=8/10+2/8=1.05$~$\mu$m/V, so the conductance is $6.906/1.05=6.58$~$\mu$S in both directions. For the forward current, \eqref{eq:quad} reads (lengths in $\mu$m, potentials in V)
\begin{equation}
10s^2+4\sqrt2\,s=96,\qquad s=\sqrt8,\qquad J_F=4.00 .
\end{equation}
For the reverse current, $h_a=8$, $D=-2$, $l_b=8$:
\begin{equation}
10s^2-4\sqrt8\,s=60,\qquad s=3.080,\qquad J_R=4.742 .
\end{equation}
The currents are $27.6$ and $32.8$~$\mu$A, with ratio $J_R/J_F=1.186$. Relative to the fresh device the losses are 20\% and 5\%; the weak-shift formulas \eqref{eq:block} give 18\% and 4\%. The conductance falls by 5\%.

\emph{Positive charge, $\Delta=-2$~V.} Now $R=8/10+2/12=0.967$~$\mu$m/V and the conductance is $7.14$~$\mu$S in both directions. The two equations are
\begin{align}
\text{forward:}\quad 10s^2-4\sqrt2\,s&=96, & J_F&=5.760,\\
\text{reverse:}\quad 10s^2+4\sqrt8\,s&=140, & J_R&=5.179 .
\end{align}
The currents are $39.8$ and $35.8$~$\mu$A, with ratio $0.899$.

The exception \eqref{eq:except} needs a larger shift. For $\Delta>0$ in reverse it requires $\Delta\sqrt\lambda\ge(a-\Delta)\sqrt{L-\lambda}$, or $\Delta\ge10/(1+\sqrt{2/8})=6.67$~V. Direct integration of \eqref{eq:inv} agreed with the saturation formulas within 0.1\% in both directions for $\Delta=\pm2$~V over 2~$\mu$m and for $8$~V over 5~$\mu$m, whose reverse current falls under the exception.

\section{The drain field and other limits}

To include the field along the channel, take the electrostatic potential $\psi$ as uniform across the film. This is rough near the source, where the gate draws many of the carriers to within a few nanometres of the oxide. Take also the field in the oxide as vertical, which requires the potential to change little along the channel over one oxide thickness. Gauss's law for a slice then gives
\begin{equation}
n=h-\psi+\ell^2\frac{d^2\psi}{dx^2},\qquad
\ell^2=\frac{\varepsilon_s}{\varepsilon_{ox}}t_st_{ox},\qquad
J=n\frac{d\psi}{dx}-\frac{k_BT}{e}\frac{dn}{dx}.
\end{equation}
For a 30~nm film with relative permittivity 12 on the oxide with 3.9, $\ell=96$~nm. This is no longer than the oxide is thick, so the model describes the region near the drain only roughly. A numerical solution at $V_D=15$~V, with $n=10$~V at both contacts, gives:
\begin{center}
\begin{tabular}{lccc}
Case & $I_F$ ($\mu$A) & $I_R$ ($\mu$A) & $I_R/I_F$\\
$\Delta=+2$ V, $\lambda=2$ $\mu$m & 29.2 & 33.9 & 1.16\\
$\Delta=-2$ V, $\lambda=2$ $\mu$m & 40.6 & 37.1 & 0.91
\end{tabular}
\end{center}
These values are for a uniform 25~nm mesh; a finer mesh lowers each current by about 0.05~$\mu$A, which changes the last digit shown, and leaves the ratios unchanged. The currents rise by 2 to 6\% over the gradual values, and the order survives. For $\lambda=0.2$~$\mu$m, about $2\ell$, and $\Delta=+2$~V, the ratio is 1.012 instead of the gradual value 1.098. Most of the contrast has gone, because the pinched region, where $\psi>h$, is itself about 0.2~$\mu$m long at this bias. For shorter damage the order reverses in this model: at 15~V the ratio is 1.000 for $\lambda=0.1$~$\mu$m and 0.9994 for $0.05$~$\mu$m, and at 20~V it is already just below 1 for $0.15$~$\mu$m. For damage this short the gradual formula should not be used.

Real oxide transistors also break the assumption of constant mobility. If mobility grows with the local carrier density as $(h-V)^{0.3}$, with its value at $h-V=10$~V unchanged, the ratio for $\Delta=+2$~V moves from 1.186 to 1.181. A rough contact resistance of 10~$\Omega$\,cm, or 5~k$\Omega$ per contact, drops 0.17~V at the source at the fresh saturation current. That is 2\% of the overdrive, and since $J_0\propto a^2$ it costs about 3\% of the current. Unequal contacts imitate the effect derived here: only their sum enters the small-bias conductance, but the source contact alone reduces the overdrive in saturation. The exchange must therefore also be measured before stress.

Steady operation at 15~V heats the fresh channel on glass by roughly 16~K on average, estimated for a disc of the channel's area on a thick substrate of conductivity 1~W/(m\,K). The drain end, where most of the heat is released, gets hotter than this. With a rough activation energy of 0.02~eV, the average heating raises the mobility by 4\%. Both directions heat, so the ratio is affected less than either current. The oxide field at the source is 1.1~MV/cm, well below the rough 10~MV/cm at which good SiO$_2$ breaks down. The field along the film peaks near 0.75~MV/cm at the drain (the 25~nm mesh averages it down to 0.66~MV/cm), where a constant mobility is doubtful.

Illumination under negative gate bias is known to shift the threshold of such transistors negatively. With a positive drain voltage the gate-to-film field is strongest near the drain, which makes localized positive charge there plausible. In a film without carriers, however, Gauss's law for a slice with $n=0$ makes this field decay over about $\ell$ from the contact. The argument then supports only charge too close to the drain for the gradual formulas, and the longer section used in the example is an assumption. If positive charge is spread evenly over a section many $\ell$ long at the drain end, the model predicts an unchanged exchange symmetry of the conductance and a forward saturation current above the reverse one. A uniform shift would leave both pairs equal. The values used here are collected in the numerical output below.

\section*{Calculated quantities}
\begin{verbatim}
Channel length, width: 10.0, 20.0 um
Stressed length: 2.0 um
Fresh threshold, gate voltage: 1.0, 11.0 V
Mobility: 10.0 cm2/Vs
Oxide, film thickness: 100, 30 nm
Relative permittivity oxide, film: 3.9, 12.0
Gate capacitance: 34.53 nF/cm2
Stress charge size for 2 V shift: 0.0691 uC/cm2
Current factor W mu C: 6.9063 uA um/V2
Fresh conductance: 6.906 uS
Fresh saturation current: 34.53 uA
Shift +2 V: integral of dx/h = 1.0500 um/V
Shift +2 V: conductance, both directions = 6.577 uS
Shift +2 V: J forward, reverse = 4.0000, 4.7421 V2/um
Shift +2 V: junction V forward, reverse = 4.000, 1.289 V
Shift +2 V: saturation bias forward, reverse = 8.0, 10.0 V
Shift +2 V: I forward, reverse = 27.63, 32.75 uA
Shift +2 V: ratio reverse/forward = 1.1855
Shift +2 V: with drain field, 15 V: I forward, reverse = 29.16, 33.89 uA
Shift +2 V: with drain field, ratio = 1.1619
Shift -2 V: integral of dx/h = 0.9667 um/V
Shift -2 V: conductance, both directions = 7.144 uS
Shift -2 V: J forward, reverse = 5.7600, 5.1793 V2/um
Shift -2 V: junction V forward, reverse = 7.200, 0.897 V
Shift -2 V: saturation bias forward, reverse = 12.0, 10.0 V
Shift -2 V: I forward, reverse = 39.78, 35.77 uA
Shift -2 V: ratio reverse/forward = 0.8992
Shift -2 V: with drain field, 15 V: I forward, reverse = 40.58, 37.07 uA
Shift -2 V: with drain field, ratio = 0.9134
Shift for pinch-off at source-side junction: 6.667 V
Smooth profile, 0.1 V: J forward-reverse, direct = -2.8797e-05 V2/um
Smooth profile, 0.1 V: same from formula = -2.8627e-05 V2/um
Weak 0.02 V tail, forward: relative change formula, direct = -1.5828e-03, -1.5839e-03
Weak 0.02 V tail, reverse: relative change formula, direct = -4.6282e-04, -4.6310e-04
Electrostatic length: 96.1 nm
Stressed length 0.2 um, +2 V: ratio gradual, with field = 1.0980, 1.0115
Peak channel field at 15 V: 0.658 MV/cm
Oxide field at source: 1.10 MV/cm
Thermal voltage at 300 K: 0.02585 V
Mobility power 0.3: ratio reverse/forward at +2 V = 1.1812
Contact resistance (rough 10 ohm cm): 5.0 kohm
Source contact drop at fresh saturation: 0.173 V
Steady heating on glass (rough 1 W/mK), 15 V: 16.2 K
Mobility rise from heating (rough 0.02 eV): 4.2 percent
\end{verbatim}
